# Why Straight Charged Dislocations Make Carrier Mobility Anisotropic: test program

```python
# RESULT UNDER TEST: static parallel lines along z conserve k_z. In a separable
# band they relax transverse current only. With an isotropic background time
# tau_b, mu_par = e tau_b/m. If collisions with the lines are separate and
# independent, mu_perp averages the combined time
# 1/(1/tau_b + 1/tau_d(k_perp)) over the transverse thermal energy.
# Symbols: N line density, f filled fraction of sites, c site spacing,
# n electron density, lam screening length, S line strength divided by kT,
# width = transport cross section per unit line length (a length).
# Internal units: nm, eV, s. Lines repel the electrons.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import k0, j0, jv, yv
from scipy.sparse import csr_matrix, identity, vstack
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(7)

# ---------- lattice test: which currents survive for all time? ----------
side = 6
one = np.eye(side)
hop = np.roll(one, 1, axis=0)
Sx = np.kron(np.kron(hop, one), one)
Sy = np.kron(np.kron(one, hop), one)
Sz = np.kron(np.kron(one, one), hop)


def retained(potential, forward, hopping):
    """Infinite-time average of <v(t)v(0)>/<v(0)v(0)>, all states equal."""
    H = -(hopping + hopping.T) + np.diag(potential)
    energy, states = np.linalg.eigh(H)
    velocity = 1j * (forward - forward.T)
    weight = np.abs(states.T @ velocity @ states)**2
    same = np.abs(energy[:, None] - energy[None, :]) < 1e-8
    return weight[same].sum() / weight.sum()


columns = np.repeat(rng.uniform(-2, 2, side**2), side)
points = rng.uniform(-2, 2, side**3)
simple = Sx + Sy + Sz
clean_x = retained(np.zeros(side**3), Sx, simple)
column_z = retained(columns, Sz, simple)
column_x = retained(columns, Sx, simple)
point_z = retained(points, Sz, simple)
mix = 0.4
Az = Sz @ (np.eye(side**3) + mix * (Sx + Sx.T))
mixed_z = retained(columns, Az, Sx + Sy + Az)
mixed_bound = 1 / (1 + 2 * mix**2)
assert abs(clean_x - 1) < 1e-8 and abs(column_z - 1) < 1e-8
assert column_x < 1e-8 and point_z < 1e-8
assert mixed_bound - 1e-8 <= mixed_z < 0.97

# ---------- full collision operator on one energy shell ----------
cosines, cweights = np.polynomial.legendre.leggauss(8)
nphi, shell_k, strength = 64, 3.0, 200.0   # screening length and tau_b are 1
phi = 2 * np.pi * np.arange(nphi) / nphi
sin2 = 1 - cosines**2
weights = np.repeat(cweights / 2, nphi) / nphi
collision = np.eye(8 * nphi) - np.ones((8 * nphi, 1)) * weights
for i, s2 in enumerate(sin2):
    q2 = 2 * shell_k**2 * s2 * (1 - np.cos(phi[:, None] - phi))
    kernel = strength / (q2 + 1)**2 / nphi
    block = slice(i * nphi, (i + 1) * nphi)
    collision[block, block] += np.diag(kernel.sum(axis=1)) - kernel
nz = np.repeat(cosines, nphi)
nx = (np.sqrt(sin2)[:, None] * np.cos(phi)).ravel()
gz = np.linalg.lstsq(collision, nz, rcond=1e-12)[0]
gx = np.linalg.lstsq(collision, nx, rcond=1e-12)[0]
shell_z, shell_x = np.sum(weights * nz * gz), np.sum(weights * nx * gx)
line_rate = strength / (1 + 4 * shell_k**2 * sin2)**1.5
shell_x_formula = np.sum(cweights / 2 * sin2 / 2 / (1 + line_rate))
assert abs(shell_z - 1 / 3) < 1e-8
assert abs(shell_x / shell_x_formula - 1) < 1e-6

# ---------- example parameters (rough, GaN-like) ----------
T, mass_ratio, eps_r = 300.0, 0.2, 9.0
c, f, N_cm, n_cm, mu_b = 0.52, 0.1, 1e10, 1e17, 1000.0
N, n = N_cm * 1e-14, n_cm * 1e-21
mass = mass_ratio * const.m_e
hbar = const.hbar / const.e
h2m = const.hbar**2 / mass / const.e * 1e18
kT = const.k * T / const.e
coul = const.e / (const.epsilon_0 * eps_r) * 1e9
lam = np.sqrt(kT / (coul * n))
S = coul * f / c / (2 * np.pi * kT)
mu_factor = const.e / mass * 1e4
rate_b = mu_factor / mu_b
k_thermal = np.sqrt(2 * kT / h2m)

# Fourier transform of the screened line potential
for q in (0.3, 1.0, 2.5):
    numeric = quad(lambda s: 2 * np.pi * s * j0(q * s) * k0(s), 0, 40,
                   limit=300)[0]
    assert abs(numeric * (q*q + 1) / (2 * np.pi) - 1) < 1e-6

# ---------- screening and phase shifts on a logarithmic radial grid ----------
# The first radius is tiny because the m = 0 wave is started with zero slope;
# the false phase this causes is proportional to (k * first radius)**2.
logr = np.linspace(np.log(0.001), np.log(12 * lam), 8000)
r, h = np.exp(logr), logr[1] - logr[0]


def screened_line(line_strength):
    """Potential/kT with Boltzmann electrons and uniform fixed donors."""
    psi = line_strength * k0(r / lam)
    a = h*h * (r / lam)**2
    for _ in range(60):
        residual = np.zeros_like(psi)
        residual[1:-1] = (psi[2:] - 2 * psi[1:-1] + psi[:-2]
                          + a[1:-1] * np.expm1(-psi[1:-1]))
        residual[0] = psi[1] - psi[0] + line_strength * h
        residual[-1] = psi[-1]
        band = np.zeros((3, len(r)))
        band[0, 1:] = 1
        band[1] = -2 - a * np.exp(-psi)
        band[2, :-1] = 1
        band[1, 0], band[1, -1], band[2, -2] = -1, 1, 0
        step = solve_banded((1, 1), band, -residual)
        psi = psi + step
        if np.max(np.abs(step)) < 1e-7 * line_strength:
            return psi
    raise RuntimeError("screening iteration did not converge")


weak_line = screened_line(1e-5)
inside = (r > 0.1) & (r < 5 * lam)
assert np.max(np.abs(weak_line[inside] / (1e-5 * k0(r[inside] / lam)) - 1)) < 1e-3
linear_line = S * k0(r / lam)
nonlinear_line = screened_line(S)
charge_density = 2 * np.pi * r * r * n * (-np.expm1(-nonlinear_line))
screen_charge = h * np.sum((charge_density[1:] + charge_density[:-1]) / 2)
assert abs(screen_charge / (f / c) - 1) < 2e-3

orders = np.arange(151)


def transport_width(k, potential):
    """Transport widths and phase shifts from the radial wave equation."""
    k = np.atleast_1d(k)

    def tval(i):
        Q = (r[i]**2 * (k[:, None]**2 - 2 * kT * potential[i] / h2m)
             - orders**2)
        return -h*h * Q / 12
    ratio = np.exp(orders * h) * (1 - tval(1)) / (1 - tval(0))
    for i in range(1, len(r) - 1):
        t = tval(i)
        ratio = (2 + 10 * t) / (1 - t) - 1 / ratio
    ratio = ratio * (1 - tval(-2)) / (1 - tval(-1))
    za, zb = k[:, None] * r[-2], k[:, None] * r[-1]
    with np.errstate(all="ignore"):
        tangent = ((jv(orders, zb) - ratio * jv(orders, za))
                   / (yv(orders, zb) - ratio * yv(orders, za)))
    delta = np.arctan(np.nan_to_num(tangent, nan=0, posinf=0, neginf=0))
    return 4 / k * np.sum(np.sin(np.diff(delta, axis=1))**2, axis=1), delta


def born_rate(k):
    return (N * (coul * f / c)**2 * lam**4
            / (h2m * hbar * (1 + 4 * k*k * lam*lam)**1.5))


def speed(k):
    return h2m * k / hbar


# free waves must show no phase differences between neighbouring orders
scale, test_k = 3e-4, np.array([0.1, 0.3, 0.6])
free_delta = transport_width(test_k, np.zeros_like(r))[1]
assert np.max(np.abs(np.diff(free_delta, axis=1))) < 5e-6

# weak-potential limit of the wave calculation against the Born formula
weak_width = transport_width(test_k, scale * linear_line)[0]
born_ratio = N * speed(test_k) * weak_width / (scale**2 * born_rate(test_k))
assert np.max(np.abs(born_ratio - 1)) < 0.02

# transverse thermal energies x, plus x = 1 for a worked value
nodes, node_weights = np.polynomial.legendre.leggauss(24)
x, wx = 8 * (nodes + 1), 8 * node_weights
k_nodes = k_thermal * np.sqrt(x)
all_k = np.append(k_nodes, k_thermal)
width_lin, delta_lin = transport_width(all_k, linear_line)
width_non, delta_non = transport_width(all_k, nonlinear_line)

# angular integral of the scattered intensity against the phase-shift sum
angle = 2 * np.pi * np.arange(720) / 720
partial = np.exp(1j * delta_non[-1]) * np.sin(delta_non[-1])
amplitude = partial[0] + 2 * partial[1:] @ np.cos(np.outer(orders[1:], angle))
angular_width = (2 / (np.pi * k_thermal) * 2 * np.pi
                 * np.mean(np.abs(amplitude)**2 * (1 - np.cos(angle))))
assert abs(angular_width / width_non[-1] - 1) < 1e-5

# strong potential: classical deflection at transverse energy kT
gt, gw = np.polynomial.legendre.leggauss(80)
t, wt = (gt + 1) / 2, gw / 2
impact, wi = 4 * lam * (gt + 1), 4 * lam * gw
classical_width = 0.0
for b, wb in zip(impact, wi):
    turn = brentq(lambda s: 1 - (b / s)**2 - S * k0(s / lam), 1e-4, 1e3,
                  xtol=1e-13, rtol=1e-14)
    u = 1 - t*t
    root = np.sqrt(1 - (b * u / turn)**2 - S * k0(turn / u / lam))
    deflection = np.pi - 2 * b / turn * np.sum(wt * 2 * t / root)
    classical_width += 2 * wb * (1 - np.cos(deflection))
assert abs(classical_width / width_lin[-1] - 1) < 0.05

# ---------- thermal averages ----------
rates = {"Born, linear": born_rate(k_nodes),
         "waves, linear": N * speed(k_nodes) * width_lin[:-1],
         "waves, nonlinear": N * speed(k_nodes) * width_non[:-1]}


def mobility(line_rates, background):
    return mu_factor * np.sum(wx * x * np.exp(-x) / (background + line_rates))


# direct average over total energy and polar angle of the 3D distribution
ee, we = np.polynomial.legendre.leggauss(100)
energy, we = 15 * (ee + 1), 15 * we
cc, wc = (gt + 1) / 2, gw / 2
trans = energy[:, None] * (1 - cc**2)
tau3 = 1 / (rate_b + born_rate(k_thermal * np.sqrt(trans)))
mu3 = mu_factor * 2 / np.sqrt(np.pi) * np.sum(
    we[:, None] * wc * energy[:, None]**1.5 * np.exp(-energy[:, None])
    * (1 - cc**2) * tau3)
assert abs(mu3 / mobility(rates["Born, linear"], rate_b) - 1) < 1e-3

# ---------- neglected effect: independent random site filling ----------
filled = (rng.random((4000, 64)) < f).astype(float)
power = np.mean(np.abs(np.fft.fft(filled, axis=1)[:, 1:])**2) / 64
assert abs(power / (f * (1 - f)) - 1) < 0.03
n_random = N * f * (1 - f) / c
ca, wa = np.polynomial.legendre.leggauss(300)
q2 = 2 * k_nodes[:, None]**2 * (1 - ca)
angular = 0.5 * np.sum(wa * (1-ca) * (coul / (q2 + lam**-2))**2, axis=1)
rate_random = n_random * k_nodes / (np.pi * hbar * h2m) * angular
random_weight = 4 / (3 * np.sqrt(np.pi)) * wx * x**1.5 * np.exp(-x)
mu_random = mu_factor * np.sum(random_weight / rate_random)
mu_par_random = mu_factor * np.sum(random_weight / (rate_b + rate_random))

# ---------- opposite limit: diffusive flow around insulating cylinders ----------
# The screened line above is not abruptly depleted, so fully insulating
# cylinders overstate its anisotropy in diffusive flow.
radius = np.sqrt(f / (np.pi * c * n))
fraction = N * np.pi * radius**2
grid = 120
pos = (np.arange(grid) + 0.5) / grid - 0.5
conducting = pos[:, None]**2 + pos**2 > fraction / np.pi
index = np.arange(grid**2).reshape(grid, grid)
parts, drives = [], []
for axis in (0, 1):
    bond = conducting & np.roll(conducting, -1, axis)
    start, end = index[bond], np.roll(index, -1, axis)[bond]
    row, count = np.arange(len(start)), len(start)
    parts.append(csr_matrix((np.r_[np.ones(count), -np.ones(count)],
                 (np.r_[row, row], np.r_[end, start])), (count, grid**2)))
    drives.append(np.full(count, 1.0 - axis))
B, drive = vstack(parts).tocsr(), np.concatenate(drives)
voltage = spsolve((B.T @ B + 1e-9 * identity(grid**2)).tocsc(), -B.T @ drive)
flow_perp = np.sum((drive + B @ voltage)**2) / grid**2
flow_par = conducting.mean()
assert abs(flow_perp - (1 - fraction) / (1 + fraction)) < 0.03

# ---------- further sizes ----------
Nc = 2 * (kT / (2 * np.pi * h2m))**1.5
free_path = np.sqrt(3 * kT * h2m) / hbar / rate_b
spacing = c / f
threshold = h2m * (np.pi / spacing)**2 / 2

print("LATTICE: fraction of current surviving at long times")
print(f"columns, parallel: {column_z:.4f}; transverse: {column_x:.4f}")
print(f"point disorder, parallel: {point_z:.4f}")
print(f"columns, nonseparable band, parallel: {mixed_z:.4f}")
print(f"lower bound for that band: {mixed_bound:.4f}")
print("COLLISION OPERATOR, one shell (dimensionless)")
print(f"parallel response: {shell_z:.5f}; transverse: {shell_x:.5f}")
print(f"transverse response from formula: {shell_x_formula:.5f}")
print("EXAMPLE INPUTS (rough GaN-like values)")
print(f"temperature: {T:.0f} K; mass: {mass_ratio:.2f} electron masses")
print(f"relative permittivity: {eps_r:.1f}; site spacing: {c:.2f} nm")
print(f"filled fraction: {f:.2f}; line density: {N_cm:.1e} cm^-2")
print(f"electron density: {n_cm:.1e} cm^-3")
print(f"background (= parallel) mobility: {mu_b:.0f} cm2/Vs")
print("INTERMEDIATE VALUES")
print(f"kT: {kT:.5f} eV; screening length: {lam:.2f} nm")
print(f"line strength S: {S:.3f}; S*kT: {S*kT:.4f} eV")
print(f"background time: {1e12/rate_b:.4f} ps")
print(f"k_perp at transverse energy kT: {k_thermal:.4f} nm^-1")
print(f"k_perp times screening length: {k_thermal*lam:.3f}")
born_width = born_rate(k_thermal) / (N * speed(k_thermal))
print(f"width at kT, Born linear: {born_width:.2f} nm")
print(f"width at kT, waves linear: {width_lin[-1]:.2f} nm")
print(f"width at kT, classical linear: {classical_width:.2f} nm")
print(f"width at kT, waves nonlinear: {width_non[-1]:.2f} nm")
print(f"weak-potential waves/Born: {born_ratio.min():.4f} to {born_ratio.max():.4f}")
print("TRANSVERSE MOBILITY: lines alone; with background; par/perp")
for name, values in rates.items():
    alone, total = mobility(values, 0.0), mobility(values, rate_b)
    print(f"{name}: {alone:.0f}; {total:.1f} cm2/Vs; {mu_b/total:.4f}")
low = mobility(0.1 * rates["waves, nonlinear"], rate_b)
print(f"nonlinear, line density {0.1*N_cm:.1e} cm^-2: {low:.1f} cm2/Vs")
print("SIZES OF NEGLECTED EFFECTS")
print(f"trapped electron density: {N*f/c*1e21:.2e} cm^-3")
print(f"random-charge density: {n_random*1e21:.2e} cm^-3")
print(f"mobility from random charge alone (Born): {mu_random:.0f} cm2/Vs")
print(f"parallel mobility with random charge (plane waves, loss far overstated): {mu_par_random:.1f} cm2/Vs")
print(f"mean spacing of charges on a line: {spacing:.2f} nm")
print(f"threshold for k_z transfer, regular charges: {threshold:.4f} eV")
print(f"depletion radius: {radius:.2f} nm; volume fraction: {fraction:.4f}")
print(f"background mean free path: {free_path:.2f} nm")
print(f"diffusive limit, fully insulating cylinders, conductivity par: {flow_par:.4f}; perp: {flow_perp:.4f}")
print(f"diffusive limit, fully insulating cylinders, par/perp: {flow_par/flow_perp:.4f}")
print(f"band filling n/Nc: {n/Nc:.4f}")
print(f"mobility ratio from a 5 percent mass difference: {1/1.05:.4f}")
print("done: every assertion held")
```

Printed output:

```
LATTICE: fraction of current surviving at long times
columns, parallel: 1.0000; transverse: 0.0000
point disorder, parallel: 0.0000
columns, nonseparable band, parallel: 0.8623
lower bound for that band: 0.7576
COLLISION OPERATOR, one shell (dimensionless)
parallel response: 0.33333; transverse: 0.14618
transverse response from formula: 0.14618
EXAMPLE INPUTS (rough GaN-like values)
temperature: 300 K; mass: 0.20 electron masses
relative permittivity: 9.0; site spacing: 0.52 nm
filled fraction: 0.10; line density: 1.0e+10 cm^-2
electron density: 1.0e+17 cm^-3
background (= parallel) mobility: 1000 cm2/Vs
INTERMEDIATE VALUES
kT: 0.02585 eV; screening length: 11.34 nm
line strength S: 2.380; S*kT: 0.0615 eV
background time: 0.1137 ps
k_perp at transverse energy kT: 0.3684 nm^-1
k_perp times screening length: 4.177
width at kT, Born linear: 77.59 nm
width at kT, waves linear: 33.42 nm
width at kT, classical linear: 33.52 nm
width at kT, waves nonlinear: 44.96 nm
weak-potential waves/Born: 1.0007 to 1.0019
TRANSVERSE MOBILITY: lines alone; with background; par/perp
Born, linear: 17440; 864.7 cm2/Vs; 1.1565
waves, linear: 16640; 937.6 cm2/Vs; 1.0666
waves, nonlinear: 11583; 915.4 cm2/Vs; 1.0925
nonlinear, line density 1.0e+09 cm^-2: 990.8 cm2/Vs
SIZES OF NEGLECTED EFFECTS
trapped electron density: 1.92e+16 cm^-3
random-charge density: 1.73e+16 cm^-3
mobility from random charge alone (Born): 40229 cm2/Vs
parallel mobility with random charge (plane waves, loss far overstated): 953.3 cm2/Vs
mean spacing of charges on a line: 5.20 nm
threshold for k_z transfer, regular charges: 0.0695 eV
depletion radius: 24.74 nm; volume fraction: 0.1923
background mean free path: 29.70 nm
diffusive limit, fully insulating cylinders, conductivity par: 0.8086; perp: 0.6735
diffusive limit, fully insulating cylinders, par/perp: 1.2006
band filling n/Nc: 0.0446
mobility ratio from a 5 percent mass difference: 0.9524
done: every assertion held
```
